# Capture zones of islands nucleated at random along a step: test program

```python
"""Capture zones of islands placed at random along a step.

Result under test: for independent uniform point islands on a long step,
the nearest-point zone length s, divided by its mean, has density
    P(s) = 4 s exp(-2 s).
For N islands on a closed step the density is
    P_N(s) = 4 s (N-1)(N-2)/N^2 (1 - 2 s/N)^(N-3),  0 < s < N/2.
Symbols: gap = distance between neighbouring islands; L = mean spacing;
escape length = distance an adatom diffuses before leaving the step.
Further tests cover diffusive capture, depleted nucleation, lattice sites
and the elastic repulsion of two islands on an isotropic half-space.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0

rng = np.random.default_rng(20417)


def zone_density(s):
    return 4 * s * np.exp(-2 * s)


def zone_cumulative(s):
    return 1 - (1 + 2 * s) * np.exp(-2 * s)


def finite_density(s, n):
    return 4 * s * (n - 1) * (n - 2) / n**2 * (1 - 2 * s / n) ** (n - 3)


# --- Large random population; territories found from the definition ---
n_large = 40000
probes_per_unit = 50
islands = np.sort(rng.random(n_large) * n_large)
probes = (np.arange(n_large * probes_per_unit) + 0.5) / probes_per_unit
right = np.searchsorted(islands, probes) % n_large
left = (right - 1) % n_large
distance_right = (islands[right] - probes) % n_large
distance_left = (probes - islands[left]) % n_large
owner = np.where(distance_left < distance_right, left, right)
counts = np.bincount(owner, minlength=n_large)
zones = counts / probes_per_unit

# Half a probe spacing is added because the lengths are counted in probes.
levels = np.arange(0, 6 * probes_per_unit)
empirical = np.searchsorted(np.sort(counts), levels, side="right") / n_large
law = zone_cumulative((levels + 0.5) / probes_per_unit)
cdf_error = np.max(np.abs(empirical - law))
assert cdf_error < 0.015  # sampling error is about 0.005
assert abs(quad(zone_density, 0, 1.3)[0] - zone_cumulative(1.3)) < 1e-10
mean_law = quad(lambda s: s * zone_density(s), 0, np.inf)[0]
second_law = quad(lambda s: s * s * zone_density(s), 0, np.inf)[0]
variance_law = second_law - mean_law**2
assert abs(mean_law - 1) < 1e-8 and abs(variance_law - 0.5) < 1e-8
assert abs(zones.var() - variance_law) < 0.03
neighbour_correlation = np.corrcoef(zones, np.roll(zones, 1))[0, 1]
assert abs(neighbour_correlation - 0.5) < 0.03
random_probes = rng.integers(0, len(probes), 100000)
point_biased_mean = zones[owner[random_probes]].mean()
assert abs(point_biased_mean - 1.5) < 0.04

gaps = (np.roll(islands, -1) - islands) % n_large
both_long = np.mean((gaps > 1) & (np.roll(gaps, 1) > 1))
assert abs(both_long - np.exp(-2)) < 0.01

# --- Exact law for a small closed step ---
n_small = 6
others = rng.random((40000, n_small - 1))
small_zones = n_small * (others.min(axis=1) + 1 - others.max(axis=1)) / 2
small_error = 0.0
for s_test in np.linspace(0.2, 2.6, 13):
    predicted = quad(finite_density, 0, s_test, args=(n_small,))[0]
    small_error = max(small_error,
                      abs(np.mean(small_zones < s_test) - predicted))
assert small_error < 0.012
small_variance = (n_small - 2) / (2 * (n_small + 1))
assert abs(small_zones.var() - small_variance) < 0.01
s_grid = np.linspace(0.01, 6, 300)
assert np.max(np.abs(finite_density(s_grid, 10**6)
                     - zone_density(s_grid))) < 1e-5


# --- Diffusion in a gap with absorbing ends, unit supply and diffusivity ---
def solve_gap(gap, escape, cells=2000):
    step = gap / cells
    bands = np.ones((3, cells - 1))
    bands[1] = -2 - (step / escape) ** 2
    density = solve_banded((1, 1), bands, -step**2 * np.ones(cells - 1))
    end_flux = (4 * density[0] - density[1]) / (2 * step)
    return end_flux, np.sum(density**2) * step


for gap, escape in [(1.0, 0.4), (2.5, 1.0), (3.0, 5.0)]:
    flux, _ = solve_gap(gap, escape)
    assert abs(flux - escape * np.tanh(gap / (2 * escape))) < 1e-4
flux_one, pair_rate_one = solve_gap(1.0, 1e6)
flux_two, pair_rate_two = solve_gap(2.0, 1e6)
assert abs(flux_one + flux_two - 1.5) < 1e-5
pair_rate_ratio = pair_rate_two / pair_rate_one
assert abs(pair_rate_ratio - 2**5) < 1e-3


# --- Sequential nucleation: uniform (power 0) or depleted pairs (power 2) ---
# Power 2 assumes that adatoms which meet very rarely join.
def sequential_zones(power, n_islands=3000):
    starts = np.zeros(n_islands)
    lengths = np.zeros(n_islands)
    weights = np.zeros(n_islands)
    lengths[0] = weights[0] = 1.0
    exponent = 2 * power + 1
    for k in range(1, n_islands):
        cumulative = np.cumsum(weights[:k])
        chosen = np.searchsorted(cumulative, rng.random() * cumulative[-1])
        chosen = min(chosen, k - 1)
        fraction = rng.beta(power + 1, power + 1)
        old = lengths[chosen]
        starts[k] = starts[chosen] + fraction * old
        lengths[k] = (1 - fraction) * old
        lengths[chosen] = fraction * old
        weights[k] = lengths[k] ** exponent
        weights[chosen] = lengths[chosen] ** exponent
    ordered = lengths[np.argsort(starts)] * n_islands
    return (ordered + np.roll(ordered, 1)) / 2


uniform_zones = np.concatenate([sequential_zones(0) for _ in range(4)])
depleted_zones = np.concatenate([sequential_zones(2) for _ in range(4)])
assert abs(uniform_zones.var() - 0.5) < 0.05
assert depleted_zones.var() < 0.5 * uniform_zones.var()

# --- Discrete sites: variance of the zone from an explicit sum ---
site_probability = 0.1
site = np.arange(1, 1000)
gap_weight = site_probability * (1 - site_probability) ** (site - 1)
scaled_gap = site * site_probability
gap_variance = np.sum(gap_weight * scaled_gap**2) - 1
assert abs(gap_variance / 2 - (1 - site_probability) / 2) < 1e-10

# --- Elastic half-space: compliance from an Airy function ---
x, z = sp.symbols("x z", real=True)
q, young_s, nu_s = sp.symbols("q E nu", positive=True)
airy = z * sp.exp(-q * z) * sp.sin(q * x)
biharmonic = (sp.diff(airy, x, 4) + 2 * sp.diff(airy, x, 2, z, 2)
              + sp.diff(airy, z, 4))
assert sp.simplify(biharmonic) == 0
stress_xx = sp.diff(airy, z, 2).subs(z, 0)
stress_zz = sp.diff(airy, x, 2).subs(z, 0)
assert sp.simplify(stress_zz) == 0
traction = sp.diff(airy, x, z).subs(z, 0)
stress_yy = nu_s * (stress_xx + stress_zz)
strain_xx = (stress_xx - nu_s * (stress_yy + stress_zz)) / young_s
displacement = sp.integrate(strain_xx, x)
compliance = sp.simplify(displacement / traction)
assert sp.simplify(compliance - 2 * (1 - nu_s**2) / (young_s * q)) == 0

# Damped Fourier integral at unit distance; damping changes it by about 0.2%.
damping = 0.02
waves = np.arange(0, 2000, 0.01)
integrand = waves**2 * j0(waves) * np.exp(-damping * waves)
integral = np.sum((integrand[1:] + integrand[:-1]) / 2) * 0.01
compliance_factor = float((compliance * q).subs({young_s: 1, nu_s: 0.27}))
numeric_repulsion = -compliance_factor * integral / (2 * np.pi)
formula_repulsion = (1 - 0.27**2) / np.pi
assert abs(numeric_repulsion / formula_repulsion - 1) < 0.005

# --- Worked example: rough values for strained semiconductor islands ---
spacing = 100.0          # nm
step_length = 5000.0     # nm
band_width = 50.0        # nm
thickness = 0.1          # nm
aspect = 0.1             # pyramid height / base width
site_spacing = 0.4       # nm
temperature = 850.0      # K
barrier_difference = 1.2  # eV, escape barrier minus diffusion barrier
young_gpa = 130.0
poisson = 0.27
misfit = 0.04
atom_volume = 0.02       # nm^3
nucleus_atoms = 10

n_example = round(step_length / spacing)
mean_volume = band_width * thickness * spacing
mean_base = (3 * mean_volume / aspect) ** (1 / 3)
median = brentq(lambda s: zone_cumulative(s) - 0.5, 0.1, 2)
fraction_large = 1 - zone_cumulative(2.0)
fraction_small = zone_cumulative(0.5)
assert abs(np.mean(zones > 2) - fraction_large) < 0.01

exact_zones = (gaps + np.roll(gaps, 1)) / 2
bases = mean_base * exact_zones ** (1 / 3)
overlap = np.mean(gaps * spacing < (bases + np.roll(bases, -1)) / 2)
finite_sd = np.sqrt((n_example - 2) / (2 * (n_example + 1)))
lattice_change = site_spacing / spacing
thermal = constants.k * temperature / constants.e
escape_length = site_spacing * np.exp(barrier_difference / (2 * thermal))
captured = quad(lambda g: 2 * escape_length / spacing
                * np.tanh(g * spacing / (2 * escape_length))
                * np.exp(-g), 0, 60)[0]
atoms_mean = mean_volume / atom_volume
shot_noise = 1 / np.sqrt(atoms_mean)

young = young_gpa * 1e9 * 1e-27 / constants.e  # eV/nm^3
misfit_stress = young / (1 - poisson) * misfit
island_dipole = misfit_stress * mean_volume
nucleus_dipole = misfit_stress * nucleus_atoms * atom_volume
repulsion_strength = ((1 - poisson**2) / (np.pi * young)
                      * island_dipole * nucleus_dipole)
energy_at_base = repulsion_strength / mean_base**3
energy_at_spacing = repulsion_strength / spacing**3
thermal_range = (repulsion_strength / thermal) ** (1 / 3)

print("TESTS")
print(f"largest cumulative error, {n_large} islands: {cdf_error:.4f}")
print(f"simulated zone variance: {zones.var():.3f}; law: {variance_law:.3f}")
print(f"neighbour-zone correlation: {neighbour_correlation:.3f}")
print(f"mean zone around a random point: {point_biased_mean:.3f}")
print(f"largest cumulative error, N={n_small}: {small_error:.4f}")
print(f"variance N={n_small}: {small_zones.var():.4f};"
      f" formula {small_variance:.4f}")
print(f"pair nucleation ratio (rare joining), gap doubled: {pair_rate_ratio:.3f}")
print(f"repulsion, Fourier/formula: {numeric_repulsion/formula_repulsion:.4f}")
print("INPUTS (rough model values)")
print(f"mean spacing: {spacing:.0f} nm; step length: {step_length:.0f} nm")
print(f"supply band: {band_width:.0f} nm; thickness: {thickness:.1f} nm")
print(f"height/base: {aspect:.1f}; site spacing: {site_spacing:.1f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"escape minus diffusion barrier: {barrier_difference:.1f} eV")
print(f"Young modulus: {young_gpa:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"misfit: {misfit:.2f}; atomic volume: {atom_volume:.2f} nm^3")
print(f"nucleus size: {nucleus_atoms} atoms")
print("RANDOM-LAW RESULTS (long-step law)")
print(f"number of islands: {n_example}")
print(f"modal zone: {0.5*spacing:.1f} nm; median: {median*spacing:.1f} nm")
print(f"median scaled zone: {median:.4f}")
print(f"zone standard deviation: {np.sqrt(variance_law)*spacing:.1f} nm")
print(f"mean volume: {mean_volume:.0f} nm^3; its base: {mean_base:.1f} nm")
print(f"fraction below half the mean: {fraction_small:.4f}")
print(f"fraction above twice the mean: {fraction_large:.4f}")
print(f"expected islands above twice mean, long-step law: {n_example*fraction_large:.2f}")
print("NEGLECTED EFFECTS")
print(f"scaled sd, uniform sequential: {uniform_zones.std():.3f}")
print(f"scaled sd, depleted pairs: {depleted_zones.std():.3f}")
print(f"depleted fraction below half: {np.mean(depleted_zones < 0.5):.4f}")
print(f"depleted fraction above twice: {np.mean(depleted_zones > 2):.5f}")
print(f"neighbour pairs with overlapping bases: {overlap:.3f}")
print(f"scaled sd, closed step N={n_example}: {finite_sd:.4f}")
print(f"lattice reduction of variance: {100*lattice_change:.2f} %")
print(f"thermal energy: {thermal:.4f} eV")
print(f"escape length: {escape_length:.0f} nm")
print(f"supply lost by escape: {100*(1-captured):.3f} %")
print(f"atoms in mean island: {atoms_mean:.0f}")
print(f"relative deposition noise: {100*shot_noise:.2f} %")
print(f"island dipole: {island_dipole:.0f} eV")
print(f"nucleus dipole: {nucleus_dipole:.2f} eV")
print(f"point-dipole repulsion at one base width: {energy_at_base:.5f} eV")
print(f"rate reduction there: {100*(1-np.exp(-energy_at_base/thermal)):.2f} %")
print(f"repulsion at mean spacing: {energy_at_spacing:.2e} eV")
print(f"point-dipole kT distance (inside island, not valid): {thermal_range:.1f} nm")
print("checks complete")
```

Running it gives:

```
TESTS
largest cumulative error, 40000 islands: 0.0029
simulated zone variance: 0.505; law: 0.500
neighbour-zone correlation: 0.496
mean zone around a random point: 1.500
largest cumulative error, N=6: 0.0038
variance N=6: 0.2829; formula 0.2857
pair nucleation ratio (rare joining), gap doubled: 32.000
repulsion, Fourier/formula: 0.9982
INPUTS (rough model values)
mean spacing: 100 nm; step length: 5000 nm
supply band: 50 nm; thickness: 0.1 nm
height/base: 0.1; site spacing: 0.4 nm
temperature: 850 K
escape minus diffusion barrier: 1.2 eV
Young modulus: 130 GPa; Poisson ratio: 0.27
misfit: 0.04; atomic volume: 0.02 nm^3
nucleus size: 10 atoms
RANDOM-LAW RESULTS (long-step law)
number of islands: 50
modal zone: 50.0 nm; median: 83.9 nm
median scaled zone: 0.8392
zone standard deviation: 70.7 nm
mean volume: 500 nm^3; its base: 24.7 nm
fraction below half the mean: 0.2642
fraction above twice the mean: 0.0916
expected islands above twice mean, long-step law: 4.58
NEGLECTED EFFECTS
scaled sd, uniform sequential: 0.705
scaled sd, depleted pairs: 0.287
depleted fraction below half: 0.0312
depleted fraction above twice: 0.00042
neighbour pairs with overlapping bases: 0.176
scaled sd, closed step N=50: 0.6860
lattice reduction of variance: 0.40 %
thermal energy: 0.0732 eV
escape length: 1444 nm
supply lost by escape: 0.238 %
atoms in mean island: 25000
relative deposition noise: 0.63 %
island dipole: 22230 eV
nucleus dipole: 8.89 eV
point-dipole repulsion at one base width: 0.00479 eV
rate reduction there: 6.33 %
repulsion at mean spacing: 7.19e-05 eV
point-dipole kT distance (inside island, not valid): 9.9 nm
checks complete
```
